# Importance sampling of deep levels in a Gaussian-disordered lattice: test program

```python
"""Importance sampling of deep levels in a lattice with Gaussian site energies.

Result under test: with H = K + diag(eps), eps_i independent N(0, sigma^2),
the mean number of levels below E per site, N(E), equals the average of
weight * count / M over samples whose site-energy means are shifted to trial
wells v_k.  The weight is the ratio of the original density to the mixture of
all wells at all M lattice positions plus the unshifted density.
K: kinetic matrix with lower edge 0, t: hopping, sigma: site-energy spread,
M: number of sites, E: energy from the clean band edge (negative in the tail).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.special import erf, logsumexp, ndtr


def kinetic_matrix(L, dim, t):
    index = np.arange(L**dim).reshape((L,) * dim)
    K = 2 * dim * t * np.eye(L**dim)
    for axis in range(dim):
        for step in (1, -1):
            K[index.ravel(), np.roll(index, step, axis).ravel()] -= t
    return K


def translations(L, dim):
    """Table move[c, i]: site i seen from a well centred at site c."""
    shape = (L,) * dim
    x = np.array(np.unravel_index(np.arange(L**dim), shape))
    return np.ravel_multi_index(tuple((x[:, None, :] - x[:, :, None]) % L), shape)


def scale_and_state(green, shape):
    """Scale s that puts the lowest level of K + s*shape at E (shape <= 0)."""
    root = np.sqrt(-shape)
    last = len(shape) - 1
    val, vec = eigh(root[:, None] * green * root, subset_by_index=[last, last])
    return 1 / val[0], green @ (root * vec[:, 0])


def optimal_well(K, E):
    green = np.linalg.inv(K - E * np.eye(len(K)))
    shape = np.zeros(len(K))
    shape[0] = -1.0
    cost = np.inf
    for _ in range(500):
        s, psi = scale_and_state(green, shape)
        well = s * shape
        new_cost = well @ well
        assert new_cost <= cost * (1 + 1e-10)     # descent promised by concavity
        if cost - new_cost < 1e-11 * new_cost:
            return well
        cost = new_cost
        shape = -psi**2 / (psi @ psi)
    raise AssertionError("trial well did not converge")


def check_well(K, E, well, rng):
    """Level from diagonalization; deformed wells must cost more."""
    assert abs(np.linalg.eigvalsh(K + np.diag(well))[0] - E) < 1e-8
    green = np.linalg.inv(K - E * np.eye(len(K)))
    for _ in range(20):
        trial = well * np.exp(0.2 * rng.standard_normal(len(well)))
        s, _state = scale_and_state(green, trial)
        assert s**2 * (trial @ trial) > (well @ well) * (1 - 1e-9)


def sample_tail(K, L, dim, sigma, wells, n, energies, rng):
    """Weighted counts per site [component, sample, energy] and the weights."""
    M = L**dim
    move = translations(L, dim)
    moved = [well[move] for well in wells]
    means = [np.zeros(M)] + list(wells)
    values = np.empty((len(means), n, len(energies)))
    weights = np.empty((len(means), n))
    for k, mean in enumerate(means):
        for start in range(0, n, 100):
            size = min(100, n - start)
            eps = mean + sigma * rng.standard_normal((size, M))
            logs = [np.zeros(size)]
            for well, table in zip(wells, moved):
                a = (eps @ table.T - well @ well / 2) / sigma**2
                logs.append(logsumexp(a, axis=1) - np.log(M))
            w = np.exp(np.log(len(means)) - logsumexp(np.array(logs), axis=0))
            levels = np.linalg.eigvalsh(K + eps[:, :, None] * np.eye(M))
            count = (levels[:, :, None] < energies).sum(axis=1)
            values[k, start:start + size] = w[:, None] * count / M
            weights[k, start:start + size] = w
    return values, weights


def mean_error(y):
    """Mean and standard error for equally filled strata."""
    variance = y.var(axis=1, ddof=1).sum(axis=0) / y.shape[1]
    return y.mean(axis=(0, 1)), np.sqrt(variance) / y.shape[0]


def halfspace_bound(well, L, dim, sigma):
    z = np.sqrt(well @ well) / sigma
    overlap = well[translations(L, dim)] @ well / (well @ well)
    pairs = ndtr(-z * np.sqrt(2 / (1 + overlap[1:]))).sum()
    return ndtr(-z) - pairs / 2


def chain_count(E, t, sigma, cells):
    """Infinite chain: stationary probability of a negative pivot."""
    angle = np.linspace(-np.pi / 2, np.pi / 2, cells + 1)
    edges = t * np.tan(angle)
    edges[0], edges[-1] = -np.inf, np.inf
    edges[cells // 2] = 0.0
    pivot = t * np.tan((angle[1:] + angle[:-1]) / 2)
    centre = 2 * t - E - t**2 / pivot
    jump = np.diff(ndtr((edges[None, :] - centre[:, None]) / sigma), axis=1)
    prob = np.full(cells, 1 / cells)
    for _ in range(80):
        prob = prob @ jump
    return prob[pivot < 0].sum() / prob.sum()


def depth_factor(well, L, refine, E, t, parabolic):
    """Factor on the well depth that restores level E for another kinetic energy."""
    v = well.reshape(L, L, L)
    for axis in range(3):
        v = v.repeat(refine, axis)
    k = 2 * np.pi * np.fft.fftfreq(L * refine, d=1 / refine)
    one = t * k**2 if parabolic else 2 * t * (1 - np.cos(k))
    kin = one[:, None, None] + one[None, :, None] + one[None, None, :]
    root = np.sqrt(-v)
    f = root / np.linalg.norm(root)
    for _ in range(300):
        g = root * np.fft.ifftn(np.fft.fftn(root * f) / (kin - E)).real
        mu = np.linalg.norm(g)
        f = g / mu
    return 1 / mu


rng = np.random.default_rng(20)

# Two uncoupled sites, spread 1, threshold -3, wells of depth 3: second moments.
h = 0.02
x = -12 + h * (np.arange(1300) + 0.5)
gauss = np.exp(-x**2 / 2) / np.sqrt(2 * np.pi) * h
prob2 = gauss[:, None] * gauss[None, :]
half_count = ((x < -3)[:, None].astype(float) + (x < -3)[None, :]) / 2
ratio = np.exp(-3 * x - 4.5)
m2_plain = (prob2 * half_count**2).sum()
m2_single = (prob2 * half_count**2 / ratio[:, None]).sum()
m2_mixed = (prob2 * half_count**2 * 2 / (ratio[:, None] + ratio[None, :])).sum()
far_event = np.exp(9) * ndtr(-3) / 4
assert abs(m2_single / far_event - 1) < 2e-3
assert m2_mixed < m2_plain < m2_single
print("TWO UNCOUPLED SITES, threshold -3 spreads: second moments")
print(f"direct {m2_plain:.3e}, one fixed well {m2_single:.3e}, both wells {m2_mixed:.3e}")
print(f"far-event formula for one fixed well: {far_event:.3e}")

# Chain: sampler against the deterministic pivot distribution.
L1, t1, s1 = 20, 1.0, 0.6
K1 = kinetic_matrix(L1, 1, t1)
trial1 = [-0.5, -1.0, -1.5, -2.0]
wells1 = [optimal_well(K1, E) for E in trial1]
for E, well in zip(trial1, wells1):
    check_well(K1, E, well, rng)
crude1 = []
for E in trial1:
    v = np.zeros(L1)
    v[0] = -np.sqrt((E - 2 * t1)**2 - 4 * t1**2)
    crude1.append(v)
E1 = np.array([-1.0, -1.4, -1.5, -1.6, -2.0])
exact1 = np.array([chain_count(E, t1, s1, 1600) for E in E1])
coarse1 = np.array([chain_count(E, t1, s1, 800) for E in E1])
assert np.all(abs(coarse1 / exact1 - 1) < 5e-3)
n1 = 3000
y1, w1 = sample_tail(K1, L1, 1, s1, wells1, n1, E1, rng)
yc, wc = sample_tail(K1, L1, 1, s1, crude1, n1, E1, rng)
est1, err1 = mean_error(y1)
estc, errc = mean_error(yc)
for est, err in ((est1, err1), (estc, errc)):
    assert np.all(abs(est - exact1) < 4.5 * err + 0.005 * exact1)
assert np.all(err1 < 0.1 * est1)
dos1, dos1_err = mean_error((y1[..., 1] - y1[..., 3]) / 0.2)
dos1_exact = (exact1[1] - exact1[3]) / 0.2
assert abs(dos1 - dos1_exact) < 4.5 * dos1_err + 0.01 * dos1_exact
for weights in (w1, wc):
    mean_w, err_w = mean_error(weights)
    assert abs(mean_w - 1) < 5 * err_w + 1e-3
print(f"CHAIN: {L1} sites, hopping {t1:.1f}, spread {s1:.1f} (energies in hoppings)")
print(f"samples per component {n1}, components {len(wells1) + 1}")
for i in (0, 2, 4):
    bound = halfspace_bound(wells1[trial1.index(E1[i])], L1, 1, s1)
    assert 0 < bound < exact1[i]
    print(f"E={E1[i]:.1f}: N pivots {exact1[i]:.3e}, half-space bound {bound:.3e}")
    print(f"  optimal wells {est1[i]:.3e} +- {err1[i]:.1e}, "
          f"crude wells {estc[i]:.3e} +- {errc[i]:.1e}")
print(f"window DOS at -1.5 per site and hopping: {dos1:.3e} +- {dos1_err:.1e}, "
      f"pivots {dos1_exact:.3e}")

# Film model; rough typical inputs for an amorphous In-Ga-Zn oxide.
cell = 1.0e-9
mass_ratio = 0.34
sigma = 0.12
t = const.hbar**2 / (2 * mass_ratio * const.m_e * cell**2) / const.e
site_density = 1e-6 / cell**3
trial = [-0.05, -0.10, -0.15, -0.20]
print("FILM MODEL")
print(f"cell {cell * 1e9:.1f} nm, mass {mass_ratio:.2f} m_e, spread {sigma:.2f} eV")
print(f"hopping {t:.4f} eV, site density {site_density:.2e} cm^-3")

# Small box: direct sampling against shifted sampling.
K4 = kinetic_matrix(4, 3, t)
grid = np.linspace(-0.20, 0.0, 41)
direct, _unit = sample_tail(K4, 4, 3, sigma, [], 8000, grid, rng)
pick = int(np.argmax(direct.sum(axis=(0, 1)) * 64 >= 299.5))
wells4 = [optimal_well(K4, E) for E in trial]
y4, _w4 = sample_tail(K4, 4, 3, sigma, wells4, 1200, grid, rng)
d_est, d_err = mean_error(direct)
est4, err4 = mean_error(y4)
assert d_est[pick] > 0
assert abs(d_est[pick] - est4[pick]) < 4.5 * np.hypot(d_err[pick], err4[pick])
print(f"box of 64 cells, E={grid[pick]:.3f} eV: levels per site below E")
print(f"  direct {d_est[pick]:.3e} +- {d_err[pick]:.1e}, "
      f"shifted {est4[pick]:.3e} +- {err4[pick]:.1e}")

# Main run.
L, n = 5, 700
M = L**3
K = kinetic_matrix(L, 3, t)
wells = [optimal_well(K, E) for E in trial]
for E, well in zip(trial, wells):
    check_well(K, E, well, rng)
half = 0.010
energies = np.array([E + shift for E in trial[1:] for shift in (-half, 0, half)])
y, weights = sample_tail(K, L, 3, sigma, wells, n, energies, rng)
est, err = mean_error(y)
mean_w, err_w = mean_error(weights)
assert abs(mean_w - 1) < 5 * err_w + 1e-3
print(f"box of {M} cells, {n} samples in each of {len(wells) + 1} components")
print(f"mean weight {mean_w:.4f} +- {err_w:.4f}")
for j, E in enumerate(trial[1:]):
    lo, mid, hi = 3 * j, 3 * j + 1, 3 * j + 2
    well = wells[j + 1]
    action = well @ well / (2 * sigma**2)
    bound = halfspace_bound(well, L, 3, sigma)
    assert err[mid] < 0.2 * est[mid]
    assert est[mid] + 4.5 * err[mid] > bound
    dos, dos_err = mean_error((y[..., hi] - y[..., lo]) / (2 * half))
    log_ratio = np.log(est[hi] / est[lo])
    _zero, log_err = mean_error(y[..., hi] / est[hi] - y[..., lo] / est[lo])
    slope = 2 * half / log_ratio
    boxes = 1 / (M * est[mid] * (err[mid] / est[mid])**2)
    print(f"E={E:.2f} eV: centre depth {-well[0]:.3f} eV, neighbour {-well[1]:.4f} eV, "
          f"action {action:.2f}")
    print(f"  N per site {est[mid]:.3e} +- {err[mid]:.1e}, half-space bound {bound:.3e}")
    print(f"  levels below E {est[mid] * site_density:.2e} "
          f"+- {err[mid] * site_density:.1e} cm^-3")
    print(f"  DOS, 20 meV window {dos * site_density:.2e} "
          f"+- {dos_err * site_density:.1e} cm^-3 eV^-1")
    print(f"  slope energy {slope * 1e3:.1f} +- {slope * log_err / log_ratio * 1e3:.1f} meV, "
          f"direct boxes for same error {boxes:.1e}")

# Size of neglected effects for the well at -0.15 eV.
E_mid, well = trial[2], wells[2]
action = well @ well / (2 * sigma**2)
rho = well / well.sum()
assert abs(depth_factor(well, L, 1, E_mid, t, False) - 1) < 1e-6
factor = depth_factor(well, L, 4, E_mid, t, True)
factor3 = depth_factor(well, L, 3, E_mid, t, True)
links = -(K - np.diag(np.diag(K))) / t
correlation = 0.1
spread_gain = 1 + correlation * (rho @ links @ rho) / (rho @ rho)
density_gain = np.exp(action * (1 - 1 / spread_gain))


def cube_integrand(u):
    line = np.sqrt(np.pi) * erf(u) / u + np.expm1(-u**2) / u**2
    return 2 / np.sqrt(np.pi) * line**3


self_term = quad(cube_integrand, 1e-6, 1)[0] + quad(cube_integrand, 1, np.inf)[0]
site = np.array(np.unravel_index(np.arange(M), (L, L, L)))
gap = (site[:, :, None] - site[:, None, :] + L // 2) % L - L // 2
distance = np.sqrt((gap**2).sum(axis=0))
inverse = np.where(distance > 0, 1 / np.maximum(distance, 1), self_term)
bare = const.e / (4 * np.pi * const.epsilon_0 * cell) * (rho @ inverse @ rho)
eps_static, eps_fast = 12.0, 4.0
repulsion = bare / eps_static
relaxation = bare * (1 / eps_fast - 1 / eps_static) / 2
well7 = optimal_well(kinetic_matrix(7, 3, t), E_mid)
action7 = well7 @ well7 / (2 * sigma**2)
i15 = int(np.argmin(abs(grid - E_mid)))
print("NEGLECTED EFFECTS at E=-0.15 eV")
print(f"weight of the state on its central cell: {rho[0]:.3f}")
print(f"parabolic band, four mesh points per cell edge: depth factor {factor:.3f} (coarser mesh {factor3:.3f})")
print(f"  log10 change of density at fixed spread, mesh not converged: "
      f"{-(factor**2 - 1) * action / np.log(10):.1f}")
print(f"neighbour correlation {correlation:.1f}: density times {density_gain:.2f}")
print(f"rough permittivities: static {eps_static:.0f}, fast {eps_fast:.0f}")
print(f"second-electron repulsion {repulsion:.3f} eV, static relaxation {relaxation:.3f} eV")
print(f"thermal energy at 300 K: {const.k * 300 / const.e * 1e3:.1f} meV")
print(f"action in boxes of 125 and 343 cells: {action:.3f}, {action7:.3f}")
print(f"N per site, 64 cells: {est4[i15]:.3e} +- {err4[i15]:.1e}; "
      f"125 cells: {est[4]:.3e} +- {err[4]:.1e}")
print("finished without a failed check")
```

Output:

```
TWO UNCOUPLED SITES, threshold -3 spreads: second moments
direct 6.757e-04, one fixed well 2.734e+00, both wells 7.962e-06
far-event formula for one fixed well: 2.735e+00
CHAIN: 20 sites, hopping 1.0, spread 0.6 (energies in hoppings)
samples per component 3000, components 5
E=-1.0: N pivots 2.715e-04, half-space bound 1.389e-04
  optimal wells 2.659e-04 +- 7.0e-06, crude wells 3.048e-04 +- 1.5e-05
E=-1.5: N pivots 1.720e-06, half-space bound 1.123e-06
  optimal wells 1.664e-06 +- 5.4e-08, crude wells 1.573e-06 +- 9.5e-08
E=-2.0: N pivots 6.102e-09, half-space bound 4.765e-09
  optimal wells 5.933e-09 +- 2.4e-10, crude wells 5.973e-09 +- 2.9e-10
window DOS at -1.5 per site and hopping: 2.169e-05 +- 8.1e-07, pivots 2.207e-05
FILM MODEL
cell 1.0 nm, mass 0.34 m_e, spread 0.12 eV
hopping 0.1121 eV, site density 1.00e+21 cm^-3
box of 64 cells, E=-0.055 eV: levels per site below E
  direct 6.582e-04 +- 3.5e-05, shifted 5.503e-04 +- 3.7e-05
box of 125 cells, 700 samples in each of 5 components
mean weight 0.9890 +- 0.0114
E=-0.10 eV: centre depth 0.628 eV, neighbour 0.0289 eV, action 13.89
  N per site 1.435e-07 +- 1.1e-08, half-space bound 6.782e-08
  levels below E 1.44e+14 +- 1.1e+13 cm^-3
  DOS, 20 meV window 1.46e+16 +- 1.4e+15 cm^-3 eV^-1
  slope energy 11.7 +- 0.6 meV, direct boxes for same error 1.0e+07
E=-0.15 eV: centre depth 0.699 eV, neighbour 0.0236 eV, action 17.08
  N per site 3.893e-09 +- 2.2e-10, half-space bound 2.543e-09
  levels below E 3.89e+12 +- 2.2e+11 cm^-3
  DOS, 20 meV window 2.60e+14 +- 2.0e+13 cm^-3 eV^-1
  slope energy 15.4 +- 0.8 meV, direct boxes for same error 6.5e+08
E=-0.20 eV: centre depth 0.762 eV, neighbour 0.0205 eV, action 20.26
  N per site 1.248e-10 +- 8.3e-12, half-space bound 9.721e-11
  levels below E 1.25e+11 +- 8.3e+09 cm^-3
  DOS, 20 meV window 8.93e+12 +- 7.6e+11 cm^-3 eV^-1
  slope energy 15.0 +- 0.9 meV, direct boxes for same error 1.4e+10
NEGLECTED EFFECTS at E=-0.15 eV
weight of the state on its central cell: 0.768
parabolic band, four mesh points per cell edge: depth factor 1.710 (coarser mesh 1.675)
  log10 change of density at fixed spread, mesh not converged: -14.3
neighbour correlation 0.1: density times 1.96
rough permittivities: static 12, fast 4
second-electron repulsion 0.175 eV, static relaxation 0.175 eV
thermal energy at 300 K: 25.9 meV
action in boxes of 125 and 343 cells: 17.078, 17.183
N per site, 64 cells: 6.943e-09 +- 3.8e-10; 125 cells: 3.893e-09 +- 2.2e-10
finished without a failed check
```
